Why does plotting p(t) against p(t+Δ) give a rate constant that is too low?

QUESTION

I am modelling a process chamber in which N₂O decomposes as N₂O → N₂ + ½ O₂, and I follow the total pressure at fixed volume and temperature. To avoid needing the final pressure I use the Kezdy–Swinbourne plot: readings at time t go on the vertical axis, readings taken a fixed delay Δ later go on the horizontal axis, and the slope should be exp(kΔ).

In simulated runs with random gauge error I pool the pairs from all runs and fit one least-squares line. The rate constant comes out low, the final pressure comes out high, and adding runs does not help. Is there an example small enough to do by hand that shows where this comes from? And does it matter that some readings are used twice, once on each axis?

ANSWER

The cause is the gauge error on the horizontal axis. It widens the spread of the horizontal values without adding to their covariance with the vertical ones, so the fitted line is too flat. Three readings per run and eight runs are enough to show this in closed form.

1. The noise-free line

Take an ideal gas at constant volume and temperature, with N₂O alone at the start, at pressure P. Assume that the reaction above is the only one and is first order, with k defined by the loss of N₂O:

d[N₂O]/dt = −k [N₂O].

The partial pressure of N₂O is then P exp(−kt). Each unit of N₂O pressure lost is replaced by 3/2 units of product pressure, so the total pressure is

y(t) = P exp(−kt) + (3/2) P [1 − exp(−kt)] = y∞ − B exp(−kt),

with y∞ = 3P/2 and B = P/2.

Since y(t+Δ) − y∞ = exp(−kΔ) [y(t) − y∞], it follows that

y(t) = m y(t+Δ) + y∞ (1 − m), where m = exp(kΔ).

This is a straight line of slope m. Setting y(t) = y(t+Δ) gives y = y∞, so the line meets the diagonal at the final pressure.

2. The smallest noisy model

Read the pressure at t = 0, Δ and 2Δ. The true values are y₀, y₁ and y₂, and the two rises are

b = y₁ − y₀ = B (1 − 1/m)
d = y₂ − y₁ = b/m.

Each run supplies two pairs, written (horizontal, vertical): (y₁, y₀) and (y₂, y₁). The middle reading is used twice, as in your plots.

Now let every reading be wrong by either +σ or −σ, independently and with equal probability. Three readings have eight sign patterns. Take eight runs, one for each pattern, and pool their 16 pairs. These runs reproduce the full probability distribution of the errors, so no sampling scatter is left.

The least-squares slope is the covariance of the two coordinates divided by the variance of the horizontal one.

Horizontal variance: the true values y₁ and y₂ lie d/2 on either side of their mean, which gives V = d²/4. The errors average to zero at each point and have mean square σ². The total is V + σ².

Covariance: the true values give (b/2)(d/2) = bd/4 = mV. The two errors within a pair belong to different readings, and their product averages to zero over the eight patterns. Nothing is added.

Hence

fitted slope m′ = m V/(V + σ²).

The apparent rate constant is k′ = ln(m′)/Δ, so its error is

δk = k′ − k = −(1/Δ) ln(1 + σ²/V) ≈ −σ²/(VΔ) to first order in σ²/V.

3. Numbers

Take a starting pressure P = 20 kPa and a delay Δ = 400 s. For the model, assume k = 0.002 s⁻¹ and a gauge error σ = 0.3 kPa. The readings in kPa are:

t = 0: true 20.00, read as 19.70 or 20.30
t = Δ: true 25.51, read as 25.21 or 25.81
t = 2Δ: true 27.98, read as 27.68 or 28.28

From these:

V = 1.53 kPa², and σ²/V = 0.0588
true slope m = 2.226
pooled slope m′ = 2.102
apparent rate constant k′ = 0.00186 s⁻¹
δk = −1.43 × 10⁻⁴ s⁻¹ from the logarithm
δk = −1.47 × 10⁻⁴ s⁻¹ from the first-order formula

The rate constant is low by 7.14 percent. The first-order formula overstates the size of the error, because ln(1 + r) < r for r > 0.

4. Why the final pressure comes out high

A least-squares line passes through the mean point of the data. Here that point lies on the true line, since the errors average to zero. Tilting the line about this point moves its crossing with the diagonal. With ū = (y₁ + y₂)/2 for the mean horizontal value, the crossing y* satisfies

y* − y∞ = m σ² (y∞ − ū) / [(m − 1)V − σ²].

For a rising pressure ū < y∞. The shift is therefore upward as long as (m − 1)V > σ², which is the condition for the fitted slope to stay above 1. In the example y* = 30.37 kPa, against a true final pressure of 30.00 kPa.

5. The general statement

Let a run contain n pairs at any fixed set of times, with true horizontal values uⱼ that are not all equal. Let V be their variance, computed with divisor n. Let all reading errors be independent, with mean zero and variance σ²; their distribution need not be the two-valued one above.

Pool R runs and let R grow. By the law of large numbers, the horizontal variance tends to V + σ² and the covariance tends to mV. The pooled slope therefore tends to

m V/(V + σ²).

This is the formula of the eight-run model, where V = d²/4. More runs bring the fit closer to this limit, and the limit is not m. That is why adding runs does not help.

A reading used twice does no harm to this limit. Its error appears on the vertical axis of one pair and on the horizontal axis of another, but never on both axes of the same pair.

6. The order of averaging matters

The same eight runs can be processed in three ways.

(a) Pool all pairs and fit one line. The slope is m′ = 2.102, which is too low.

(b) Average the eight readings at each time first, then draw the line. The errors cancel, and the slope is b/d = m = 2.226. For R runs with random errors, the averaged readings converge to the true ones as R grows, so this slope converges to m.

(c) Draw a line through the two points of each run and average the eight slopes. With e₀, e₁ and e₂ for the three errors, one run gives

(b + e₁ − e₀)/(d + e₂ − e₁).

For 2σ < d every denominator is positive, and the average over the eight patterns is

m + σ² (2b + d) / [d (d² − 4σ²)].

This is larger than m; in the example it is 2.311. Here the double use of the middle reading does matter: if the error e₁ in the numerator were independent of the one in the denominator, the bracket (2b + d) would be 2b.

So the attenuation formula describes a pooled fit. It does not describe the mean of slopes from separate two-point fits.

7. Remedies that follow from the algebra

Average first. If all runs share the same P, k and reading times, use route (b).

Correct the slope. The variance W of the pooled horizontal readings tends to V + σ². If σ is known independently, then

m = m′ W/(W − σ²).

Swap the axes as a check. Fit the later reading against the earlier one and take the reciprocal of the slope. The error on the new horizontal axis competes with a true variance m²V, and the result is m [1 + σ²/(m²V)]. The rate constant is now too high, by

(1/Δ) ln[1 + σ²/(m²V)].

Since m > 1, this is smaller than the error of the original fit. In the example the swapped fit gives 0.00203 s⁻¹, so the two pooled fits bracket the true k.

Choose the delay. For readings at 0, Δ and 2Δ, put x = kΔ. The first-order error becomes

|δk| ≈ (4kσ²/B²) / [x exp(−2x) (1 − exp(−x))²].

With k, σ and B fixed, setting the derivative with respect to x to zero gives

1/x + 2/(exp(x) − 1) = 2.

The left side falls steadily from infinity to zero, so there is one solution, x = 1.06. It is a minimum of the error, because the error grows without bound as x tends to zero or to infinity. For the assumed k this means Δ = 531 s, and the first-order error is then −1.32 × 10⁻⁴ s⁻¹.

In short: the pooled slope is reduced by the factor V/(V + σ²), which lowers k by σ²/(VΔ) to first order. Repeating the runs removes this error if you average the readings before fitting, but not if you pool the pairs.